\section*{The claim and its conventions}

\textbf{Lecturer:} A plane mirror of width $a$ that tilts through $\pm\alpha$ can send collimated light of wavelength $\lambda$ to about
\begin{equation}
N=\frac{4\alpha a}{\lambda}
\label{eq:claim}
\end{equation}
resolved positions along one axis of an illuminator pupil, whatever the focal length of the lens that follows it. The angle $\alpha$ is the mechanical tilt, in radians.

\textbf{Student:} The words ``about'' and ``resolved'' could hide any factor you like. And a longer lens sweeps the spot farther, so I would expect more positions. What are the premises?

\textbf{Lecturer:} The light is a monochromatic scalar wave with time factor $e^{-i\omega t}$ and wavenumber $k=2\pi/\lambda$. It arrives as a uniform plane wave, normal to the untilted mirror. The mirror is flat and rectangular, with $a\gg\lambda$, so the field separates and we follow one coordinate, $x$, with $|x|\le a/2$. The tilt $\theta$ takes any value in $[-\alpha,\alpha]$, and $\alpha\ll1$.

Let the reflected light travel toward $+z$, and let positive $\theta$ turn the mirror normal toward $+x$. To first order in $\theta$ the surface lies at $z=-\theta x$. Light that strikes it at $x$ travels an extra distance $\theta x$ on the way in and the same on the way out. The field leaving the mirror, normalised to unit power, is therefore
\begin{equation}
u_\theta(x)=\frac{1}{\sqrt a}\,e^{2ik\theta x}\quad\text{for }|x|\le\frac a2,
\label{eq:field}
\end{equation}
and zero outside. Its direction is $2\theta$, as the law of reflection requires. Both derivations start from this field. Throughout, $\operatorname{sinc}t=\sin(\pi t)/(\pi t)$.

\section*{First route: the spot in the focal plane}

\textbf{Student:} Then put the lens in and show me where its focal length goes.

\textbf{Lecturer:} Take a thin ideal lens of focal length $f$, wide enough to clip nothing, at a distance $d$ from the mirror. The pupil is its back focal plane, with coordinate $X$. If $v(x)$ is the field arriving at the lens, the lens multiplies it by $e^{-ikx^2/2f}$, and Fresnel propagation over the distance $f$ gives, apart from a constant phase,
\begin{equation}
U(X)=\frac{1}{\sqrt{\lambda f}}\int v(x)\,e^{-ikx^2/2f}\,e^{ik(X-x)^2/2f}\,dx .
\end{equation}
The terms in $x^2$ cancel. With the Fourier transform defined by $\hat v(q)=\int v(x)e^{-iqx}\,dx$, what remains is
\begin{equation}
U(X)=\frac{e^{ikX^2/2f}}{\sqrt{\lambda f}}\;\hat v\!\left(\frac{kX}{f}\right).
\end{equation}

\textbf{Student:} That is the field at the lens. The beam has already spread on its way there from the mirror.

\textbf{Lecturer:} Paraxial propagation over $d$ multiplies each Fourier component by a phase, $\hat v(q)=\hat u_\theta(q)\,e^{-iq^2d/2k}$, again up to a constant phase. So $|\hat v|=|\hat u_\theta|$, and $d$ drops out of the intensity. The transform of Eq.~\eqref{eq:field} is
\begin{equation}
\hat u_\theta(q)=\frac{1}{\sqrt a}\int_{-a/2}^{a/2}e^{i(2k\theta-q)x}\,dx
=\sqrt a\,\operatorname{sinc}\frac{(q-2k\theta)a}{2\pi}.
\end{equation}
Setting $q=kX/f$ gives the intensity in the pupil,
\begin{equation}
|U(X)|^2=\frac{a}{\lambda f}\,\operatorname{sinc}^2\frac{a\,(X-2f\theta)}{\lambda f}.
\label{eq:spot}
\end{equation}
The spot is centred at $X=2f\theta$ and keeps its shape as it moves. Its total travel $L$, and the distance $\delta X$ from its peak to its first zero, are
\begin{equation}
L=4\alpha f,\qquad \delta X=\frac{\lambda f}{a}.
\end{equation}
We adopt Rayleigh's criterion: two positions are resolved when the peak of one spot lies at least as far away as the first zero of the other. Call $\delta X$ one cell. The number of cells in the travel is
\begin{equation}
\frac{L}{\delta X}=\frac{4\alpha f}{\lambda f/a}=\frac{4\alpha a}{\lambda}=N .
\label{eq:route1}
\end{equation}
One factor of two comes from reflection and the other from the two signs of the tilt. A longer lens enlarges the travel and the spot in the same ratio.

\textbf{Student:} You have counted intervals, and I asked for positions.

\textbf{Lecturer:} With one spot at an end of the travel there is room for $\lfloor N\rfloor+1$ centres, which differs from $N$ by at most one. Neighbouring centres are a tilt step
\begin{equation}
\delta\theta=\frac{\delta X}{2f}=\frac{\lambda}{2a}
\label{eq:step}
\end{equation}
apart, so the drive has to be able to set the mirror in steps of that size.

\textbf{Student:} What does that give for a KrF illuminator?

\textbf{Lecturer:} Take $\lambda=248$~nm, $a=1$~mm and $\alpha=1.5^\circ$, which is 26.2~mrad. The beam sweeps through $4\alpha=105$~mrad, and a cell subtends $\lambda/a=0.248$~mrad. Hence $N=422.3$, with 423 spot centres and a tilt step of 0.124~mrad. For an assumed model lens with $f=500$~mm, the travel is 52.4~mm and the cell is 0.124~mm. For an assumed $f=1000$~mm they are 105~mm and 0.248~mm, in the same ratio.

\textbf{Student:} But the coefficient 4 came from your choice of criterion. I could choose another.

\textbf{Lecturer:} You could. At Rayleigh's spacing, two equal spots added in intensity give $2\operatorname{sinc}^2(1/2)=8/\pi^2$ midway between them, relative to the value at either centre. If you want the central lobes not to overlap, the spacing is $2\delta X$ and the count is $N/2=211$. If you use the full width at half maximum, which is $0.886\,\delta X$, the count is 477. The first route fixes the scaling with $\alpha a/\lambda$ and leaves the coefficient to the criterion. The second route obtains the coefficient without defining a spot width.

\section*{Second route: counting independent fields}

\textbf{Student:} Without a spot, what is there to count?

\textbf{Lecturer:} The orthogonal field patterns needed to represent all the beams that the mirror can make. Each tilt gives a wave $e^{iqx}$ cut to the width of the mirror, with $q=2k\theta$ in the band
\begin{equation}
-Q\le q\le Q,\qquad Q=2k\alpha .
\end{equation}
Let $g(x)$ be any pattern of unit norm on the mirror, with the inner product $\langle g|u\rangle=\int g^*u\,dx$. The fraction of the power of the beam $u_\theta$ that lies in this pattern is $|\langle g|u_\theta\rangle|^2=|\hat g(q)|^2/a$. Average it over the tilt range with uniform weight:
\begin{equation}
p(g)=\frac{1}{2Qa}\int_{-Q}^{Q}|\hat g(q)|^2\,dq=\frac{\langle g|K|g\rangle}{S},
\qquad S=\frac{Qa}{\pi}.
\label{eq:share}
\end{equation}
Here $K$ is the integral operator on $|x|\le a/2$ with kernel
\begin{equation}
K(x,x')=\frac{1}{2\pi}\int_{-Q}^{Q}e^{iq(x-x')}\,dq=\frac{\sin Q(x-x')}{\pi(x-x')}.
\label{eq:kernel}
\end{equation}

\textbf{Student:} You could have moved any constant from $K$ into $S$. Why that division?

\textbf{Lecturer:} Because of Parseval's theorem. The integral of $|\hat g|^2/2\pi$ over all $q$ equals one, and $\langle g|K|g\rangle$ is the part of that integral inside the band. Therefore
\begin{equation}
0\le\langle g|K|g\rangle\le1,\qquad p(g)\le\frac1S .
\label{eq:cap}
\end{equation}
No pattern holds more than $1/S$ of the tilt-averaged power, so $m$ orthonormal patterns hold at most $m/S$ of it. To capture nearly all the power you need nearly $S$ patterns or more.

\textbf{Student:} That is a lower bound. There is a continuum of tilts, so I might need vastly more than $S$.

\textbf{Lecturer:} The eigenvalues settle that. The kernel is continuous, real, symmetric and non-negative as an operator, so it has orthonormal eigenfunctions $g_n$, which we call modes. By Eq.~\eqref{eq:cap} their eigenvalues obey $0\le\mu_n\le1$, and by Eq.~\eqref{eq:share} mode $n$ holds the share $\mu_n/S$. Mercer's theorem gives their sum as the integral of the diagonal of the kernel:
\begin{equation}
\sum_n\mu_n=\int_{-a/2}^{a/2}K(x,x)\,dx=\frac{Qa}{\pi}=S=\frac{4\alpha a}{\lambda}.
\label{eq:trace}
\end{equation}

\textbf{Student:} A sum is not a count. A great many small eigenvalues could add up to the same value.

\textbf{Lecturer:} So we compute the sum of their squares as well, which is the double integral of $K^2$. The kernel depends on the separation $s=|x-x'|$ and equals $(S/a)\operatorname{sinc}(Ss/a)$. Pairs of points with separation $s$ have the weight $2(a-s)\,ds$. With $t=Ss/a$,
\begin{equation}
\sum_n\mu_n^2=\frac{2S^2}{a^2}\int_0^a(a-s)\operatorname{sinc}^2\frac{Ss}{a}\,ds
=2\int_0^S(S-t)\operatorname{sinc}^2t\,dt .
\end{equation}
Subtract this from Eq.~\eqref{eq:trace} and use $2\int_0^\infty\operatorname{sinc}^2t\,dt=1$:
\begin{equation}
D\equiv\sum_n\mu_n(1-\mu_n)
=2S\int_S^\infty\operatorname{sinc}^2t\,dt+2\int_0^S t\operatorname{sinc}^2t\,dt .
\end{equation}
Every term of $D$ is non-negative, and it vanishes when the eigenvalue is zero or one. Thus $D$ measures how much of the spectrum lies between those two values.

Now $\operatorname{sinc}^2t$ exceeds neither $1$ nor $1/(\pi t)^2$. Use the first bound below $t=1/\pi$ and the second above it. For $S\ge1/\pi$,
\begin{equation}
D\le\frac{2}{\pi^2}+\frac{1}{\pi^2}+\frac{2}{\pi^2}\ln(\pi S)
=\frac{3+2\ln(\pi S)}{\pi^2}\equiv D_{\max}.
\label{eq:Dmax}
\end{equation}
The three terms come from $t>S$, from $t<1/\pi$ and from the interval between. The sum of the eigenvalues grows as $S$, whereas $D$ grows no faster than its logarithm.

\textbf{Student:} I still want an integer.

\textbf{Lecturer:} Let $M$ be the number of eigenvalues above $1/2$. Then
\begin{equation}
M-S=\sum_{\mu_n>1/2}(1-\mu_n)-\sum_{\mu_n\le1/2}\mu_n .
\end{equation}
In the first sum $1-\mu_n\le2\mu_n(1-\mu_n)$, and in the second $\mu_n\le2\mu_n(1-\mu_n)$. The two sums together are at most $2D$, so
\begin{equation}
\left|M-\frac{4\alpha a}{\lambda}\right|\le2D_{\max}.
\label{eq:route2}
\end{equation}
The second sum also shows that all the remaining modes together hold at most the fraction $2D_{\max}/S$ of the tilt-averaged power. Hence $M$ modes suffice up to that fraction, and $M/S\to1$ as $S$ grows. This is Eq.~\eqref{eq:claim} again, with $S=N$.

For the KrF mirror $D_{\max}=1.76$, so $M$ lies between 419 and 425. The bound on the power left outside those modes is 0.83\%.

\textbf{Student:} You have swapped Rayleigh's criterion for a threshold of one half. Is that any less arbitrary?

\textbf{Lecturer:} Move it and see. Each eigenvalue between $\epsilon$ and $1-\epsilon$, with $0<\epsilon<1/2$, contributes at least $\epsilon(1-\epsilon)$ to $D$. There are therefore at most $D_{\max}/[\epsilon(1-\epsilon)]$ of them. Any fixed threshold strictly between zero and one changes the count by an amount that grows at most logarithmically, and leaves the leading term $4\alpha a/\lambda$ as it is. Changing the spot criterion, by contrast, multiplied the whole count.

For a smaller model, assume $S=10$ and sample the kernel at 40 equally spaced midpoints. In descending order, the eighth to the thirteenth eigenvalues of that matrix are 0.991, 0.933, 0.696, 0.303, 0.068 and 0.009. Ten eigenvalues lie above one half.

\textbf{Student:} And the lens? It has not appeared at all.

\textbf{Lecturer:} Any linear lossless optical system acts on the field as an operator $T$ that preserves inner products, $T^\dagger T=1$. It turns $K$ into $TKT^\dagger$, and
\begin{equation}
TKT^\dagger\,(Tg_n)=\mu_n\,Tg_n .
\end{equation}
The modes change shape and keep their eigenvalues. An ideal lens followed by free propagation is such a system for every $f$, so the count cannot depend on $f$.

\textbf{Student:} The mirror makes tilted waves, though, and not the functions $g_n$. Can it produce that many orthogonal beams itself?

\textbf{Lecturer:} The overlap of two of its beams is
\begin{equation}
\langle u_\theta|u_{\theta'}\rangle=\frac1a\int_{-a/2}^{a/2}e^{2ik(\theta'-\theta)x}\,dx
=\operatorname{sinc}\frac{2a(\theta'-\theta)}{\lambda}.
\end{equation}
It vanishes when the tilts differ by a nonzero multiple of $\lambda/2a$. The tilt range therefore contains $\lfloor N\rfloor+1$ mutually orthogonal beams; for our mirror that is 423, within the bounds on $M$. This spacing is the step of Eq.~\eqref{eq:step}. For a uniformly lit mirror, Rayleigh's spacing is the smallest at which two beams are orthogonal, and that is why the two routes share their coefficient.

\section*{What each route assumes}

\textbf{Student:} Then separate the premises for me. Which ones belong to the first route?

\textbf{Lecturer:} It assumes Fresnel propagation, an aberration-free lens that clips nothing, observation in the back focal plane, and Rayleigh's criterion. In return it gives the place and the shape of every spot, Eq.~\eqref{eq:spot}. It also assumes that the pupil contains the whole travel. If the pupil has a diameter $P<4\alpha f$, the number of cells inside it is $Pa/(\lambda f)$, and that does depend on $f$. With $f=P/(4\alpha)$ the travel just fills the pupil, and one cell is the fraction $1/N$ of the diameter, here 0.237\%.

\textbf{Student:} And the second?

\textbf{Lecturer:} It assumes linear lossless optics after the mirror and a uniform weighting of the tilts, and it takes ``resolved'' to mean orthogonal as fields. It needs $S\gg1$ for the bound in Eq.~\eqref{eq:route2} to be small compared with the count. It needs neither a focal plane nor a spot width. For the same reason it does not establish that the beams form compact spots: a lens with a pure phase aberration preserves inner products and leaves $M$ unchanged, although Eq.~\eqref{eq:spot} was not derived for such a lens.

\textbf{Student:} Both routes rest on Eq.~\eqref{eq:field}, so their agreement does not test it. Suppose the light arrives obliquely, or the tilt is not small.

\textbf{Lecturer:} Let the angle of incidence on the untilted mirror be $\beta$, in the plane of the tilt, with signs chosen so that the tilted mirror is struck at $\beta+\theta$. Adding the waves from points along its surface gives, at an angle $\varphi$ from its normal, a far-field factor
\begin{equation}
\operatorname{sinc}\frac{a\,[\sin\varphi-\sin(\beta+\theta)]}{\lambda}.
\end{equation}
Away from grazing incidence, and to first order in $\lambda/a$, the first zero lies $\lambda/[a\cos(\beta+\theta)]$ from the peak. A change of tilt $d\theta$ still turns the beam by $2\,d\theta$, so the number of angular cells is
\begin{equation}
N_\beta=\int_{-\alpha}^{\alpha}\frac{2a\cos(\beta+\theta)}{\lambda}\,d\theta
=\frac{4a}{\lambda}\cos\beta\,\sin\alpha .
\end{equation}
At normal incidence, keeping $\sin\alpha$ in place of $\alpha$ lowers the KrF count by 0.048 of a cell. At an assumed $\beta=30^\circ$ the count is 366. For oblique incidence, the width in Eq.~\eqref{eq:claim} is thus the projected width $a\cos\beta$.

\textbf{Student:} And how well collimated does the input have to be?

\textbf{Lecturer:} Return to normal incidence. An input component inclined by a small angle $\gamma$ adds a phase $k\gamma x$ to Eq.~\eqref{eq:field} and shifts its spot by $f\gamma$, which is $a\gamma/\lambda$ cells. If mutually incoherent components fill a range $\Delta\gamma$, their intensities add and the spot centres are spread over $a\,\Delta\gamma/\lambda$ cells. For an assumed $\Delta\gamma=1$~mrad that is 4.03 cells, and the travel holds $4\alpha/\Delta\gamma=105$ such spreads. Both routes take one tilt to produce one field, so for both of them ``collimated'' means $\Delta\gamma\ll\lambda/a$, and for this mirror $\lambda/a$ is 0.248~mrad.